Why does a wave packet collapse and then revive, and what sets the different time scales?

I am reading about rubidium atoms oscillating in the wells of a deep optical lattice. A packet is supposed to swing like a classical particle, smear out over its orbit, reassemble at a "revival time", and reassemble again much later at a "super-revival time". I have seen these times written in terms of the first three derivatives of E_n, with prefactors 2π, 4π and 12π. Where do the prefactors come from? How can the collapse have a time scale of its own when no derivative is left over for it? And how long are these times for an atom in a lattice?

Answer

Each of the three periods is the time in which one term of the expansion of E_n advances its phase by whole turns. The collapse time comes from the same term as the revival time, combined with the width of the population distribution.

1. Premises

(a) The system is closed. Its Hamiltonian is time independent and has discrete, nondegenerate levels E_n, numbered in increasing order, with orthonormal eigenstates |n⟩.

(b) The populated levels are centred on an integer n₀. With k = n − n₀,

    E_n = E(n₀) + E′k + E″k²/2 + E‴k³/6 + R_k.    (1)

The primes denote derivatives at n₀ of a smooth function E(n) through the levels near n₀, and the equation defines the remainder R_k. I take E′ > 0, and E″ and E‴ nonzero, with signs η₂ and η₃.

(c) The initial amplitudes are real and positive, equal to √p_k, with

    p_k = (2πσ²)^(−1/2) exp(−k²/2σ²).

The rms width σ, measured in levels, is at least 1. The Gaussian weight beyond the ends of the spectrum is dropped, so sums run over all integers k.

Write ⟨…⟩ for an average with weights p_k. I will use Poisson's summation formula, which for a smooth, rapidly decaying function g reads

    Σ_k g(k) = Σ_m ∫ g(u) exp(2πimu) du,

with m running over the integers and u over the real line. For the normalization and the moments of p_k, the terms with m ≠ 0 carry a factor exp(−2π²σ²m²), which is at most 2.7 × 10⁻⁹, and I drop them. Then ⟨1⟩ = 1, ⟨k²⟩ = σ², ⟨k⁴⟩ = 3σ⁴, ⟨k⁶⟩ = 15σ⁶ and ⟨k⁸⟩ = 105σ⁸. Odd moments vanish by symmetry.

2. The three periods

The Schrödinger equation multiplies each amplitude by exp(−iE_n t/ħ). After removing the common phase exp(−iE(n₀)t/ħ), the state and its overlap with the initial state are

    |ψ(t)⟩ = Σ_k √p_k exp(−iφ_k) |n₀ + k⟩,
    A(t) = ⟨ψ(0)|ψ(t)⟩ = Σ_k p_k exp(−iφ_k).

Here |A|² is the probability of finding the initial state again. Insert (1) and take out a factor 2π, so that phases are counted in turns:

    φ_k = 2π(ak + bk² + ck³) + R_k t/ħ,    (2)

with a = E′t/(2πħ), b = E″t/(4πħ) and c = E‴t/(12πħ). Since k, k² and k³ are integers, each term drops out of exp(−iφ_k) when its coefficient is an integer. The coefficients first reach modulus 1 at

    T_cl = 2πħ/|E′|,   T_rev = 4πħ/|E″|,   T_sr = 12πħ/|E‴|.    (3)

These are the classical, revival and super-revival times. Their prefactors are 2π times the factorials 1!, 2! and 3! of the Taylor series. In this notation a = t/T_cl, b = η₂t/T_rev and c = η₃t/T_sr.

3. Two inequalities

The first tells us when a term may be left out. Suppose the phases are changed by amounts χ_k. Since |exp(iχ) − 1| ≤ |χ|, the change δψ of the state has squared norm at most ⟨χ²⟩. The Cauchy–Schwarz inequality then gives

    |δA| ≤ ‖δψ‖ ≤ √⟨χ²⟩.    (4)

So the remainder may be dropped while t√⟨R²⟩/ħ ≪ 1, and the cubic term while 2π√15 σ³t/T_sr ≪ 1. Sections 4 and 5 assume both conditions.

The second tells us when a recurrence is good. Write

    |A|² = Σ_k Σ_q p_k p_q cos(φ_k − φ_q)

and use cos x ≥ 1 − x²/2. The weighted mean of (φ_k − φ_q)² is twice the variance of φ, so

    |A|² ≥ 1 − (⟨φ²⟩ − ⟨φ⟩²).    (5)

Whole turns may be removed from any φ_k before (5) is applied, because they leave A unchanged.

4. The recurrence peaks

Keep the linear and quadratic terms of (2). Poisson's formula gives

    A = (2πσ²)^(−1/2) Σ_m ∫ exp(−αu² − iβ_m u) du,

where

    α = 1/(2σ²) + 2πib = (1 + iη₂τ)/(2σ²),
    β_m = 2π(a − m),
    τ = 4πσ²t/T_rev.

Because Re α > 0, each integral equals √(π/α) exp(−β_m²/4α), with the principal square root. Therefore

    A(t) = (1 + iη₂τ)^(−1/2) Σ_m exp[−2π²σ²(t/T_cl − m)²/(1 + iη₂τ)].    (6)

The real part of 1/(1 + iη₂τ) is 1/(1 + τ²), so the m-th term has modulus

    (1 + τ²)^(−1/4) exp[−2π²σ²(t/T_cl − m)²/(1 + τ²)].

For τ ≪ 1 this is a train of unit peaks, one per period T_cl, each of rms duration T_cl/(2πσ). As τ grows, the peaks become lower and wider. At t = mT_cl the two neighbouring terms are each smaller than the m-th by the factor exp[−2π²σ²/(1 + τ²)]. While that factor is small, that is, while 1 + τ² ≪ 2π²σ², the m-th term gives the height of the recurrence:

    |A(t)| = [1 + (4πσ²t/T_rev)²]^(−1/4)   at t = mT_cl.    (7)

The peaks therefore decline on the time scale

    T_d = T_rev/(4πσ²),

at which τ = 1. Where τ ≫ 1 within the range of (7), they fall as t^(−1/2).

5. The collapse

A small overlap with the initial state does not yet say that the packet fills its orbit. To locate the packet, define an angle θ along the orbit through

    Ψ(θ, t) = (2π)^(−1/2) Σ_k √p_k exp(ikθ − iφ_k).

This function is normalized on an interval of length 2π. Multiplying its k-th term by exp(−ikγ) rotates it rigidly through the angle γ. The linear term of (2) thus carries the packet once around the circle in each period T_cl.

The amplitudes √p_k form a Gaussian of variance 2σ², and the factor exp(ikθ) replaces a by a − θ/2π. With these two substitutions, (6) gives

    Ψ ∝ Σ_m exp[−σ²(θ − 2πt/T_cl + 2πm)²/(1 + 2iη₂τ)].

This is one Gaussian wrapped around the circle. Before wrapping, its squared modulus is proportional to exp[−2σ²(θ − 2πt/T_cl)²/(1 + 4τ²)], which has the variance

    Δθ² = (1 + 4τ²)/(4σ²) = 1/(4σ²) + (t/T_c)²,
    T_c = T_rev/(4πσ).    (8)

The collapse time T_c is the time in which the spreading contributes one radian to Δθ. By (3) it equals ħ/(σ|E″|), the inverse of the rms spread of the angular frequency (E′ + E″k)/ħ over the populated levels.

The two times T_d and T_c = σT_d answer different questions. At T_d the packet has grown to √5 times its own initial width 1/(2σ). At T_c its width is of the order of the whole orbit.

The same T_c governs the decay of an oscillating signal. Define

    Z(t) = ∫ exp(iθ) |Ψ|² dθ = Σ_k √(p_k p_(k+1)) exp[i(φ_(k+1) − φ_k)].

An observable with matrix elements X₀/2 between neighbouring levels, and no others, has the expectation value X₀ Re Z. Put u = k + 1/2. Completing the square gives

    √(p_k p_(k+1)) = exp(−1/8σ²) (2πσ²)^(−1/2) exp(−u²/2σ²),

and the phase difference is 2π(a + 2bu). In Poisson's formula the shift of u by 1/2 supplies a factor (−1)^m, and the Gaussian integral supplies exp[−2π²σ²(2b + m)²]. Relabelling m → −η₂m, we obtain

    Z(t) = exp(−1/8σ²) exp(2πit/T_cl) Σ_m (−1)^m exp[−(t − mT_rev/2)²/(2T_c²)].    (9)

The term m = 0 is an oscillation that dies away as exp(−t²/2T_c²). The other terms bring it back at every multiple of T_rev/2.

Other criteria for "filling the orbit" change T_c by a factor of order one. A uniform distribution on an interval 2π has rms width π/√3, and the spreading term of (8) reaches this value at t = (π/√3)T_c. Alternatively, note that the cross terms of |A|² average to zero over long times, because the levels are distinct. The mean that remains is Σ p_k² = 1/(2√π σ), up to a relative correction of order exp(−π²σ²). The square of (7), if continued, meets this background at t = T_c √(4π − 1/σ²).

6. Revivals and super-revivals

First keep the cubic term switched off. At t = T_rev, bk² is an integer for every k. The packet then has its initial shape, rotated through the angle 2πT_rev/T_cl.

At t = T_rev/2 the quadratic factor is exp(∓iπk²) = (−1)^k, since k² and k have the same parity. The initial shape is again restored, with an extra half turn. This half turn is the alternating sign in (9).

At t = T_rev/4 the quadratic factor is 1 for even k and −iη₂ for odd k. It can be written as

    (1 − iη₂)/2 + (−1)^k (1 + iη₂)/2.

The state then consists of two copies of the packet on opposite sides of the orbit, each with an amplitude of modulus 1/√2.

Now restore the cubic term, still leaving out R_k. For any integers m, j and ℓ, write

    a = m − j/2 − ℓ/6 + δ₁,   b = j/2 + δ₂,   c = ℓ/6 + δ₃.

Substitution gives

    ak + bk² + ck³ = mk + j(k² − k)/2 + ℓ(k³ − k)/6 + δ₁k + δ₂k² + δ₃k³.    (10)

The product k(k − 1) is even, and (k − 1)k(k + 1) is divisible by 6. The first three terms on the right are therefore integers, and |A| = 1 when the three δ's vanish.

The converse holds too. If |A| = 1, all phases agree modulo 2π, so P(k) = ak + bk² + ck³ is an integer for every k, because P(0) = 0. In particular, the combinations

    P(2) − 3P(1) − P(−1) = 6c,   P(1) + P(−1) = 2b,   P(1) = a + b + c

are integers, and we may take them as ℓ, j and m. Thus the cubic term first reduces to a rotation at T_sr/6, just as the quadratic term does at T_rev/2.

The three periods need not be commensurate, so the δ's need not vanish together. We can make them small by choosing the time in three steps:

(i) Start at t = |ℓ|T_sr/6, where ℓ has the sign η₃.
(ii) Move to the nearest multiple of T_rev/2. This fixes j and shifts t by at most T_rev/4.
(iii) Move to the nearest time at which δ₁ = 0. This fixes m and shifts t by at most T_cl/2.

Afterwards |δ₂| ≤ T_cl/(2T_rev) and |δ₃| ≤ (T_rev/4 + T_cl/2)/T_sr. The phase left over is 2π(δ₂k² + δ₃k³). The variance of k² is 2σ⁴, that of k³ is 15σ⁶, and their covariance vanishes. Inequality (5) becomes

    |A|² ≥ 1 − 4π²(2σ⁴δ₂² + 15σ⁶δ₃²).    (11)

Ordinary revivals are the case ℓ = 0, with j chosen freely and step (iii) applied. For them |δ₃| = t/T_sr grows from one revival to the next. At ℓ = ±1 it is small again, and this is the first super-revival.

Halfway there, the packet can split into four copies. At c = ±1/12 the cubic factor is a rotation multiplied by (−1)^((k³ − k)/6). The product (k − 1)k(k + 1) is divisible by 4 unless k leaves the remainder 2 on division by 4. The sign is therefore −1 for those k and +1 for the rest, which equals

    [1 + i^k − (−1)^k + (−i)^k]/2.

If 2b is an integer at that moment, the state consists of four copies a quarter turn apart, each with an amplitude of modulus 1/2.

7. Why the times are ordered

Assume one-dimensional motion in a smooth well, with levels given by the Bohr–Sommerfeld rule ∮p dx = 2πħν, where ν = n + 1/2 and p is the momentum. The energy derivative of ∮p dx is the classical period T. Hence T = 2πħ dν/dE, and T_cl is the period of the classical orbit of energy E(n₀).

The rule also shows that E depends on n through the action. We may write E = W f(ν/N), where W is an energy scale of the well, 2πħN is an action scale, and f is a dimensionless function. Each derivative with respect to n brings a factor 1/N, so

    T_rev/T_cl = 2N|f′/f″|,   T_sr/T_rev = 3N|f″/f‴|.    (12)

Suppose that N ≫ 1 and that the ratios of successive derivatives of f are of order one. Since T_c/T_cl = N|f′/f″|/(2πσ) and T_rev/T_c = 4πσ, we get

    T_cl ≪ T_c ≪ T_rev ≪ T_sr   for 1 ≪ 4πσ ≪ N.

Each stage has its own sufficient condition on the width. At t = T_c, the bound (4) on the cubic term is (√15/2)σ²T_rev/T_sr, so the description of the collapse holds for σ² ≪ N. At the first revivals δ₃ is of order 1/N, so (11) guarantees them for σ³ ≪ N.

For the super-revival we also need the remainder. Taylor's theorem gives |R_k| ≤ k⁴ max|E⁗|/24, with the maximum taken over the populated range. At t = T_sr/6 the bound (4) is then at most

    (π√105/12) σ⁴ max|E⁗|/|E‴|,

which is small for σ⁴ ≪ N.

8. The lattice well

Take independent atoms of mass M moving in one dimension in the static potential V₀ sin²(Kx), with no dissipation. Here K = 2π/λ, and λ is the wavelength of the light. Define the recoil energy E_R = ħ²K²/2M and the depth s = V₀/E_R. Small oscillations have the frequency ω₀ = K√(2V₀/M), so ħω₀ = 2√s E_R.

For an orbit with ε = E/V₀ < 1, substitute sin Kx = √ε sin ξ in the period integral and expand in ε:

    T = (4/ω₀) ∫ (1 − ε sin²ξ)^(−1/2) dξ   (ξ from 0 to π/2)
      = (2π/ω₀)(1 + ε/4 + 9ε²/64 + …).

Integrating dν/dE = T/(2πħ) from the bottom of the well gives

    ν/N = ε + ε²/8 + 3ε³/64 + …,   N = √s/2.

With y = ν/N, inversion order by order gives ε = f(y) = y − y²/8 − y³/64 − …, or

    E/E_R = 2√s ν − ν²/2 − ν³/(8√s) − ….

Near the bottom of the well f′ = 1, f″ = −1/4 and f‴ = −3/32. Both ratios in (12) then equal 4√s, and T_rev tends to 4πħ/E_R, independent of the depth.

9. Numbers for rubidium

Take ⁸⁷Rb with M = 86.91 amu in a model lattice with an assumed wavelength of 1000 nm and an assumed depth s = 10000. The results belong to this model. The recoil energy is E_R/h = 2.30 kHz. Let the packet have n₀ = 8 and σ = 1.5, with the ground level counted as n = 0. I keep levels 0 to 16 and renormalize, which omits a Gaussian weight of 8.2 × 10⁻⁹. The highest of these levels lies at 0.316 V₀.

To obtain levels without the Bohr–Sommerfeld rule, diagonalize the Hamiltonian in the plane waves exp[i(2r + κ)Kx], with integers |r| ≤ 45. In units of E_R, the diagonal elements are (2r + κ)² + s/2, and the elements between neighbouring r are −s/4. The band edges lie at κ = 0 and κ = 1. For each populated band they differ by less than a millionth of E_R, which changes a phase by less than a thousandth of a radian over the times below. The bands can therefore be treated as the discrete levels of one well.

Write e_k for the level n₀ + k at κ = 0. The quartic polynomial through the five central levels has the derivatives

    E′ = (e₋₂ − 8e₋₁ + 8e₁ − e₂)/12 = 191.2 E_R,
    E″ = (−e₋₂ + 16e₋₁ − 30e₀ + 16e₁ − e₂)/12 = −1.071 E_R,
    E‴ = (−e₋₂ + 2e₋₁ − 2e₁ + e₂)/2 = −0.00943 E_R.

Thus η₂ = η₃ = −1, and the time scales are

    T_cl = 2.28 μs,
    T_d = 28.8 μs,
    T_c = 43.1 μs,
    T_rev = 813 μs,
    T_sr = 277 ms.

The ratios are T_rev/T_cl = 357 and T_sr/T_rev = 341, compared with 4√s = 400 at the bottom of the well.

The early recurrences, with the last column summed directly over the computed levels, have these values of |A|:

    t/T_cl    law (7)    sum (6)    computed levels
      6       0.950      0.950      0.950
     12       0.851      0.851      0.851
     24       0.682      0.682      0.682
     72       0.416      0.525      0.525

In the last row each neighbouring term of (6) has the relative size 0.27. The peaks overlap there, so the whole sum is needed. At t = T_c the computed levels give |Z| = 0.574, and the m = 0 term of (9) gives 0.574.

For the later recurrences I choose the times as in section 6. The first row uses the multiple of T_cl nearest to T_rev/4, and the fourth row uses steps (i) to (iii) with ℓ = −1/2. The two columns of |A| differ by the remainder R_k.

    near       t (ms)    without R_k    computed levels
    T_rev/4    0.203     0.706          0.706
    T_rev/2    0.407     0.993          0.993
    T_rev      0.813     0.976          0.976
    T_sr/12    23.2      0.562          0.551
    T_sr/6     46.3      0.998          0.961

For the second, third and fifth rows without R_k, (11) gives the lower limits 0.993, 0.970 and 0.998. The first and fourth rows are the states with two and four copies.

The model atom thus spreads over its orbit in about 19 oscillations and first reassembles after 178.5 oscillations. It is split into four copies near 23.2 ms, and at 46.3 ms it returns to its initial state with probability 0.92.